# Reduced mass and mass polarization in atoms with a moving nucleus: a program that tests the result

```python
# Result under test (Hartree atomic units, electron mass m = 1 in numbers):
# nucleus (mass M, at x0) + N electrons (at xi); Mt = M + N m, R = centre of mass,
# ri = xi - x0, mu = m M/(m+M), lam = mu/M, W = sum_{i<j} pi.pj. Then
#   T = P^2/(2 Mt) + sum pi^2/(2 mu) + W/M,
#   E(M) = mu*eps(lam), eps = eigenvalue of H_inf + lam W,
#   E(M) = E_inf - E_inf/(M+1) + (mu^2/M) <W> + O(lam^2).
# Independent road: laboratory-frame calculation with diagonal particle masses.
import random
import numpy as np
import sympy as sp
from scipy.linalg import eigh
from scipy.constants import physical_constants as pc

# ---- symbolic: Jacobian, momenta, kinetic operator ----
ms, Ms = sp.symbols('m M', positive=True)
for n in range(1, 5):
    xs = sp.symbols('x0:%d' % (n + 1))
    new = [(Ms * xs[0] + ms * sum(xs[1:])) / (Ms + n * ms)] + [x - xs[0] for x in xs[1:]]
    assert sp.simplify(sp.Matrix(new).jacobian(xs).det() - 1) == 0
random.seed(1)
N = 3
mq, Mq = sp.Rational(3, 2), sp.Rational(17, 3)
Mtq, muq = Mq + N * mq, mq * Mq / (mq + Mq)
X = [sp.symbols('x%d_0:3' % i) for i in range(N + 1)]
Y = [sp.symbols('y%d_0:3' % i) for i in range(N + 1)]  # Y[0] = R, Y[i] = ri
cf = [[random.randint(-4, 4) for _ in range(3 * N + 4)] for _ in range(3)]
def test_fun(v):
    flat = [c for p in v for c in p] + [1]
    L = [sum(a * b for a, b in zip(row, flat)) for row in cf]
    return L[0]**2 * L[1]**3 + L[2]**4
Ylab = [[(Mq * X[0][k] + mq * sum(X[i][k] for i in range(1, N + 1))) / Mtq for k in range(3)]]
Ylab += [[X[i][k] - X[0][k] for k in range(3)] for i in range(1, N + 1)]
xval = {s: sp.Rational(random.randint(-9, 9), 7) for p in X for s in p}
yval = {Y[i][k]: Ylab[i][k].subs(xval) for i in range(N + 1) for k in range(3)}
Fl, Fi = test_fun(Ylab), test_fun(Y)
for k in range(3):
    dR = Fi.diff(Y[0][k])
    rhs0 = Mq / Mtq * dR - sum(Fi.diff(Y[i][k]) for i in range(1, N + 1))
    assert Fl.diff(X[0][k]).subs(xval) == rhs0.subs(yval)
    assert Fl.diff(X[2][k]).subs(xval) == (mq / Mtq * dR + Fi.diff(Y[2][k])).subs(yval)
mass = [Mq] + [mq] * N
Tlab = sum(-Fl.diff(X[i][k], 2) / (2 * mass[i]) for i in range(N + 1) for k in range(3)).subs(xval)
Tdiag = sum(-Fi.diff(Y[0][k], 2) / (2 * Mtq) for k in range(3)) \
    + sum(-Fi.diff(Y[i][k], 2) / (2 * muq) for i in range(1, N + 1) for k in range(3))
Tpair = sum(-Fi.diff(Y[i][k], Y[j][k]) / Mq for i in range(1, N + 1)
            for j in range(i + 1, N + 1) for k in range(3))
assert Tlab == (Tdiag + Tpair).subs(yval)
assert Tlab != Tdiag.subs(yval)

# ---- correlated Gaussians exp(-x^T A x/2) ----
def elems(A, B, lams, pots):
    C = A + B
    Ci = np.linalg.inv(C)
    S = np.linalg.det(C)**-1.5
    G = B @ Ci @ A
    out = [S] + [1.5 * np.einsum('ij,...ji->...', L, G) * S for L in lams]
    out.append(S * sum(q * np.sqrt(2 / (np.pi * np.einsum('i,...ij,j->...', w, Ci, w)))
                       for q, w in pots))
    return np.array(out)
def sym_elems(A, B, P, lams, pots):
    return elems(A, B, lams, pots) + elems(A, P @ B @ P, lams, pots)
def build(As, P, lams, pots):
    m = sym_elems(As[:, None], As[None, :], P, lams, pots)
    d = 1 / np.sqrt(np.diag(m[0]))
    m = m * d[:, None] * d[None, :]
    return 0.5 * (m + m.transpose(0, 2, 1))
def amat(par, vecs):
    return sum(par[:, k, None, None] * np.outer(v, v) for k, v in enumerate(vecs))
def lowest(H, S):
    e, c = eigh(H, S)
    return e[0], c[:, 0]

Z, beta = 2.0, 2.0
vi = [np.array([1., 0]), np.array([0., 1]), np.array([1., -1])]
Pi = np.array([[0., 1], [1, 0]])
pot_i = [(-Z, vi[0]), (-Z, vi[1]), (1.0, vi[2])]
rng = np.random.default_rng(7)
K, NB, NS = 3000, 120, 80
a = 10**rng.uniform(-1, 3, K)
b = 10**rng.uniform(-1, 2, K)
c = np.where(rng.random(K) < 0.2, -0.5 * rng.random(K) * a * b / (a + b), 10**rng.uniform(-2, 1.7, K))
pool = np.stack([a, b, c], 1)
Ap = amat(pool, vi)
dg = sym_elems(Ap, Ap, Pi, [np.eye(2)], pot_i)
nrm, Hd = 1 / np.sqrt(dg[0]), (dg[1] + dg[2]) / dg[0]
idx, Sr, Hr = [], [], []
nxt = int(np.argmin(Hd))
while True:  # greedy choice of the candidate that lowers the energy most
    idx.append(nxt)
    if len(idx) == NB:
        break
    r = sym_elems(Ap[nxt], Ap, Pi, [np.eye(2)], pot_i) * nrm[nxt] * nrm
    Sr.append(r[0]); Hr.append(r[1] + r[2])
    Sa, Ha = np.array(Sr), np.array(Hr)
    e, Cm = eigh(Ha[:, idx], Sa[:, idx])
    s, h = Cm.T @ Sa, Cm.T @ Ha
    n2 = 1 - (s**2).sum(0)
    ok = n2 > 1e-5
    n2 = np.where(ok, n2, 1.0)
    hp2 = (h - e[:, None] * s)**2 / n2
    hnn = (Hd - 2 * (s * h).sum(0) + (e[:, None] * s**2).sum(0)) / n2
    dd = hnn - e[0] - (hp2[1:] / (e[1:, None] - e[0])).sum(0)
    nxt = int(np.argmax(np.where(ok, np.sqrt(dd**2 / 4 + hp2[0]) - dd / 2, -1.0)))
par = pool[idx]
S, T, W, V = build(amat(par, vi), Pi, [np.eye(2), Pi], pot_i)
Einf, c0 = lowest(T + V, S)
Wav, Tav = c0 @ W @ c0, c0 @ T @ c0
Es, cs = lowest((T + V)[:NS, :NS], S[:NS, :NS])
Ws = cs @ W[:NS, :NS] @ cs
assert 0 < Es - Einf < 5e-4 and abs(Ws - Wav) < 2e-3 and abs(Tav / Einf + 1) < 1e-3
eps = lambda lam: lowest(T + V + lam * W, S)[0]
rem = lambda lam: eps(lam) - Einf - lam * Wav
assert abs(rem(0.02) / rem(0.01) - 4) < 0.3
eps2 = (rem(0.005) + rem(-0.005)) / (2 * 0.005**2)

def lab_he(M, scale):  # three particles, diagonal masses; returns energy minus <P^2/2Mt>
    vl = [np.array([-1., 1, 0]), np.array([-1., 0, 1]), np.array([0., 1, -1])]
    u = np.array([M, 1, 1]) / (M + 2)
    Pl = np.array([[1., 0, 0], [0, 0, 1], [0, 1, 0]])
    A = amat(par * scale, vl) + beta * np.outer(u, u)
    s_, t_, v_ = build(A, Pl, [np.diag([1 / M, 1, 1])], [(-Z, vl[0]), (-Z, vl[1]), (1.0, vl[2])])
    return lowest(t_ + v_, s_)[0] - 0.75 * beta / (M + 2)
def lab_ion(M):
    w, u = np.array([-1., 1]), np.array([M, 1]) / (M + 1)
    A = (0.05 * 2.0**np.arange(22))[:, None, None] * np.outer(w, w) + beta * np.outer(u, u)
    s_, t_, v_ = build(A, np.eye(2), [np.diag([1 / M, 1])], [(-Z, w)])
    return lowest(t_ + v_, s_)[0] - 0.75 * beta / (M + 1)

cm = pc['hartree-inverse meter relationship'][0] / 100
print('1 hartree = %.3f cm^-1; Z = %g; beta = %g bohr^-2' % (cm, Z, beta))
print('basis %d: E_inf = %.6f hartree, <p1.p2> = %.5f a.u.' % (NS, Es, Ws))
print('basis %d: E_inf = %.8f hartree, <p1.p2> = %.5f a.u.' % (NB, Einf, Wav))
print('virial ratio -<T>/E_inf = %.5f' % (-Tav / Einf))
print('second-order coefficient eps2 = %.4f hartree' % eps2)
Iinf = -Z**2 / 2 - Einf
print('I_inf = %.8f hartree' % Iinf)
res = {}
for name, M in [('model', 10.0), ('4He', pc['alpha particle-electron mass ratio'][0]),
                ('3He', pc['helion-electron mass ratio'][0])]:
    mu = M / (M + 1); lam = mu / M
    # 1e-7: round-off in a nearly dependent basis, far below the pair-term effect
    assert abs(lab_he(M, 1.0) - lowest(T / mu + W / M + V, S)[0]) < 1e-7
    El = lab_he(M, mu**2)
    assert abs(El - mu * eps(lam)) < 1e-7
    assert abs(El - mu * Einf) > 1e-5
    Eion = lab_ion(M)
    assert abs(Eion + mu * Z**2 / 2) < 5e-6  # finite Gaussian basis at the cusp
    nms, sms = -Einf / (M + 1), mu * lam * Wav
    print('%s: M = %.4f m_e, mu = %.8f m_e, lam = %.5e' % (name, M, mu, lam))
    print('%s: E lab frame = %.8f, mu*eps(lam) = %.8f hartree' % (name, El, mu * eps(lam)))
    print('%s: mu*E_inf = %.8f hartree (pair term dropped)' % (name, mu * Einf))
    print('%s: ion lab frame = %.6f, -mu Z^2/2 = %.8f hartree' % (name, Eion, -mu * Z**2 / 2))
    print('%s: E shifts: normal %.4e, specific %.4e hartree' % (name, nms, sms))
    print('%s: E first order = %.8f, 2nd-order term %.2e hartree' % (name, Einf + nms + sms, mu * lam**2 * eps2))
    if name != 'model':
        assert abs(El - (Einf + nms + sms)) < 1e-7
        res[name] = (-Iinf / (M + 1), -sms, -mu * Z**2 / 2 - El)
        print('%s: I shifts: normal %.4e, specific %.4e hartree' % (name, res[name][0], res[name][1]))
        print('%s: I direct = %.8f hartree' % (name, res[name][2]))
dn, ds, dt = [res['4He'][k] - res['3He'][k] for k in range(3)]
assert abs(dn + ds - dt) < 1e-7
print('I(4He)-I(3He) normal   = %.4e hartree = %.2f cm^-1' % (dn, dn * cm))
print('I(4He)-I(3He) specific = %.4e hartree = %.2f cm^-1' % (ds, ds * cm))
print('I(4He)-I(3He) sum      = %.4e hartree = %.2f cm^-1' % (dn + ds, (dn + ds) * cm))
print('I(4He)-I(3He) direct   = %.4e hartree = %.2f cm^-1' % (dt, dt * cm))
print('specific/normal ratio = %.3f' % (ds / dn))

# ---- <p1.p2> = integral of grad1 psi . grad2 psi on a six-dimensional grid ----
xr, wr = np.polynomial.legendre.leggauss(40)
rr, wr = 20 * (xr + 1), 20 * wr
ct, wt = np.polynomial.legendre.leggauss(4)
ph = 0.3 + np.arange(4) * np.pi / 2
Rg, Cg, Fg = [g.ravel() for g in np.meshgrid(rr, ct, ph, indexing='ij')]
wg = (np.einsum('i,j,k->ijk', wr * rr**2, wt, np.full(4, np.pi / 2))).ravel()
sn = np.sqrt(1 - Cg**2)
pts = np.stack([Rg * sn * np.cos(Fg), Rg * sn * np.sin(Fg), Rg * Cg])
zeta = 0.5
rad = lambda p: np.sqrt((p**2).sum(0))
f1s = lambda p: np.exp(-Z * rad(p))
f2p = lambda p: p[2] * np.exp(-zeta * rad(p))
f2s = lambda p: (1 - rad(p)) * np.exp(-zeta * rad(p))
def pair_mean(fa, fb, sign):
    hh, I3 = 1e-5, np.eye(3)[:, :, None]
    gr = lambda f: [(f(pts + hh * I3[k]) - f(pts - hh * I3[k])) / (2 * hh) for k in range(3)]
    A_, B_, gA, gB = fa(pts), fb(pts), gr(fa), gr(fb)
    ww = np.outer(wg, wg)
    psi = np.outer(A_, B_) + sign * np.outer(B_, A_)
    num = sum((ww * (np.outer(gA[k], B_) + sign * np.outer(gB[k], A_))
               * (np.outer(A_, gB[k]) + sign * np.outer(B_, gA[k]))).sum() for k in range(3))
    return num / (ww * psi**2).sum()
dz = -8 * (Z * zeta)**2.5 / (Z + zeta)**4
sing, trip = pair_mean(f1s, f2p, 1), pair_mean(f1s, f2p, -1)
assert abs(sing - dz**2) < 1e-7 and abs(trip + dz**2) < 1e-7
assert max(abs(pair_mean(f1s, f2s, 1)), abs(pair_mean(f1s, f2s, -1)), abs(pair_mean(f1s, f1s, 1))) < 1e-9
print('1s2p model: Z = %g, zeta = %g bohr^-1, <pz|d/dz|s> = %.5f bohr^-1' % (Z, zeta, dz))
print('1s2p <p1.p2>: formula %.5f, singlet %.5f, triplet %.5f a.u.' % (dz**2, sing, trip))
print('all good')
```

Running it gives:

```
1 hartree = 219474.631 cm^-1; Z = 2; beta = 2 bohr^-2
basis 80: E_inf = -2.903646 hartree, <p1.p2> = 0.15905 a.u.
basis 120: E_inf = -2.90366910 hartree, <p1.p2> = 0.15908 a.u.
virial ratio -<T>/E_inf = 0.99995
second-order coefficient eps2 = -0.4693 hartree
I_inf = 0.90366910 hartree
model: M = 10.0000 m_e, mu = 0.90909091 m_e, lam = 9.09091e-02
model: E lab frame = -2.63001399, mu*eps(lam) = -2.63001399 hartree
model: mu*E_inf = -2.63969918 hartree (pair term dropped)
model: ion lab frame = -1.818182, -mu Z^2/2 = -1.81818182 hartree
model: E shifts: normal 2.6397e-01, specific 1.3147e-02 hartree
model: E first order = -2.62655194, 2nd-order term -3.53e-03 hartree
4He: M = 7294.2995 m_e, mu = 0.99986293 m_e, lam = 1.37075e-04
4He: E lab frame = -2.90324929, mu*eps(lam) = -2.90324929 hartree
4He: mu*E_inf = -2.90327108 hartree (pair term dropped)
4He: ion lab frame = -1.999726, -mu Z^2/2 = -1.99972585 hartree
4He: E shifts: normal 3.9802e-04, specific 2.1803e-05 hartree
4He: E first order = -2.90324928, 2nd-order term -8.82e-09 hartree
4He: I shifts: normal -1.2387e-04, specific -2.1803e-05 hartree
4He: I direct = 0.90352344 hartree
3He: M = 5495.8853 m_e, mu = 0.99981808 m_e, lam = 1.81921e-04
3He: E lab frame = -2.90311194, mu*eps(lam) = -2.90311194 hartree
3He: mu*E_inf = -2.90314086 hartree (pair term dropped)
3He: ion lab frame = -1.999636, -mu Z^2/2 = -1.99963616 hartree
3He: E shifts: normal 5.2824e-04, specific 2.8935e-05 hartree
3He: E first order = -2.90311193, 2nd-order term -1.55e-08 hartree
3He: I shifts: normal -1.6440e-04, specific -2.8935e-05 hartree
3He: I direct = 0.90347578 hartree
I(4He)-I(3He) normal   = 4.0527e-05 hartree = 8.89 cm^-1
I(4He)-I(3He) specific = 7.1320e-06 hartree = 1.57 cm^-1
I(4He)-I(3He) sum      = 4.7659e-05 hartree = 10.46 cm^-1
I(4He)-I(3He) direct   = 4.7652e-05 hartree = 10.46 cm^-1
specific/normal ratio = 0.176
1s2p model: Z = 2, zeta = 0.5 bohr^-1, <pz|d/dz|s> = -0.20480 bohr^-1
1s2p <p1.p2>: formula 0.04194, singlet 0.04194, triplet -0.04194 a.u.
all good
```
